**Numerical tests of periodic sinc functions and their unitary relation to plane waves**

The program studies the functions $D_k(\mathbf r)=\frac1N\sum_{\mathbf G}e^{i\mathbf G\cdot(\mathbf r-\mathbf r_k)}$, where $\mathbf G$ runs over a reciprocal-space box with an odd number of waves in each direction, $\mathbf r_k$ are the $N$ grid points and $V$ is the cell volume. It asserts that the explicit sum equals the Dirichlet closed form, that $D_k(\mathbf r_m)=\delta_{km}$, and that quadrature gives the overlap $(V/N)\delta_{km}$, in one dimension and in a skew three-dimensional cell. It obtains the matrix between normalized psincs and plane waves by quadrature and asserts that it equals $e^{-i\mathbf G\cdot\mathbf r_k}/\sqrt N$ and is unitary in both orders. In one dimension it also tests the sum over sinc images, interpolation from grid values, aliasing, the kinetic matrix and the equality of the Hamiltonians in the two bases. For a cosine potential on nine points the lowest level is −5.715 eV in both bases; the diagonal grid potential shifts it by about $-7\times10^{-6}$ eV but shifts the highest level by 4.88 eV. Further assertions cover two choices on an even grid: the real functions with a cosine edge term are cardinal but not orthogonal, and the equal-weight sums over a one-sided set of waves are cardinal and orthogonal but complex. In the skew cell the box holds 175 waves and its largest inscribed sphere 39, and the output shows that functions built from the sphere alone have an overlap matrix of rank 39.

## Numerical check

```python
# Result under test: periodic sinc (psinc) functions
#   D_k(r) = (1/N) sum_{G in box} exp(i G.(r - r_k)),  N odd in each direction,
# are Dirichlet kernels, equal 1 at their own grid point and 0 at the others,
# have overlap (V/N) delta_km, and after scaling by sqrt(N/V) are related to
# the normalized plane waves of the box by U_Gk = exp(-i G.r_k)/sqrt(N),
# which is unitary.
# L: cell length, h = L/N: grid spacing, J = (N-1)/2: largest wave index,
# V: cell volume, chi: normalized psincs, phi: normalized plane waves.
# Lengths are in angstrom and energies in eV.
import itertools
import numpy as np
from scipy import constants as sc

HB2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20   # hbar^2/2m, eV angstrom^2
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10


def kernel_sum(x, length, waves):
    """Mean of exp(2 pi i p x / length) over the listed wave indices p."""
    x = np.asarray(x, dtype=float)
    return np.exp(2j * np.pi * x[..., None] * waves / length).mean(axis=-1)


def kernel_ratio(x, length, n):
    """Closed form of the Dirichlet kernel, away from multiples of length."""
    a = np.pi * x / length
    return np.sin(n * a) / (n * np.sin(a))


def kernel_slope(x, length, n):
    """Derivative of the closed form."""
    a = np.pi * x / length
    top = n * np.cos(n * a) * np.sin(a) - np.sin(n * a) * np.cos(a)
    return np.pi / length * top / (n * np.sin(a)**2)


def close(a, b, tol):
    return np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol


# ---------- one dimension, odd number of points ----------
L, N, V0 = 6.0, 9, 10.0
J, h = (N - 1) // 2, L / N
p = np.arange(-J, J + 1)
xk = h * np.arange(N)
nodes, weights = np.polynomial.legendre.leggauss(80)
x, w = L * (nodes + 1) / 2, L * weights / 2

# explicit sum against closed form, including the limiting value
assert close(kernel_sum(x, L, p), kernel_ratio(x, L, N), 1e-11)
assert close(kernel_sum([0.0, L, -L], L, p), 1.0, 1e-12)

# sum over periodic images of sinc, and the limit of a large cell
images = np.arange(-2000, 2001)
image_sum = np.sinc((x[:, None] - images * L) / h).sum(axis=1)
assert close(image_sum, kernel_sum(x, L, p), 1e-6)
x_near = h * np.linspace(0.1, 4.9, 25)
big = kernel_sum(x_near, 2001 * h, np.arange(-1000, 1001))
assert close(big, np.sinc(x_near / h), 1e-5)

# cardinal property from the explicit sum
assert close(kernel_sum(xk[:, None] - xk, L, p), np.eye(N), 1e-12)

# overlap by quadrature of the closed form
D = kernel_ratio(x[None, :] - xk[:, None], L, N)
overlap = (D * w) @ D.T
assert close(overlap, h * np.eye(N), 1e-10)

# transformation matrix by quadrature, then unitarity both ways
chi = D / np.sqrt(h)
phi = np.exp(2j * np.pi * p[:, None] * x / L) / np.sqrt(L)
U = (phi.conj() * w) @ chi.T
assert close(U, np.exp(-2j * np.pi * np.outer(p, xk) / L) / np.sqrt(N), 1e-10)
assert close(U.conj().T @ U, np.eye(N), 1e-10)
assert close(U @ U.conj().T, np.eye(N), 1e-10)

# a random real function in the span is fixed by its grid values
rng = np.random.default_rng(3)
c = rng.normal(size=N) + 1j * rng.normal(size=N)
c = (c + c[::-1].conj()) / 2


def f(y):
    return (np.exp(2j * np.pi * np.outer(y, p) / L) @ c).real


assert close(f(xk) @ D, f(x), 1e-10)
assert close((D * w) @ f(x), h * f(xk), 1e-10)
assert close(np.sum(w * f(x)**2), h * np.sum(f(xk)**2), 1e-9)

# a wave just outside the box: no projection, yet nonzero grid values
outside = np.cos(2 * np.pi * (J + 1) * x / L)
outside_grid = np.cos(2 * np.pi * (J + 1) * xk / L)
assert close((D * w) @ outside, 0.0, 1e-10)
assert close(outside_grid, np.cos(2 * np.pi * J * xk / L), 1e-12)
assert np.max(np.abs(outside_grid)) > 0.9

# kinetic matrix by quadrature of slopes against its closed form
slope = kernel_slope(x[None, :] - xk[:, None], L, N) / np.sqrt(h)
T = HB2M * (slope * w) @ slope.T
unit = HB2M * (2 * np.pi / L)**2
n = np.arange(N)[:, None] - np.arange(N)
n_safe = np.where(n == 0, 1, n)
angle = np.pi * n_safe / N
T_off = (-1.0)**np.abs(n) * np.cos(angle) / (2 * np.sin(angle)**2)
T_formula = unit * np.where(n == 0, (N**2 - 1) / 12, T_off)
assert close(T, T_formula, 1e-6)

# Hamiltonian in both bases
potential = -V0 * np.cos(2 * np.pi * x / L)
H_psinc = T + (chi * w * potential) @ chi.T
H_pw = np.diag(unit * p**2.0)
H_pw -= V0 / 2 * (np.eye(N, k=1) + np.eye(N, k=-1))
assert close(U @ H_psinc @ U.conj().T, H_pw, 1e-6)
E_psinc = np.linalg.eigvalsh(H_psinc)
E_pw = np.linalg.eigvalsh(H_pw)
assert close(E_psinc, E_pw, 1e-6)

# diagonal grid potential: adds a coupling of the two edge waves
H_grid = T + np.diag(-V0 * np.cos(2 * np.pi * xk / L))
H_wrapped = H_pw.copy()
H_wrapped[0, -1] -= V0 / 2
H_wrapped[-1, 0] -= V0 / 2
assert close(U @ H_grid @ U.conj().T, H_wrapped, 1e-6)
E_grid = np.linalg.eigvalsh(H_grid)
assert np.max(np.abs(E_grid - E_pw)) > 1e-3

# ---------- one dimension, even number of points ----------
M = 8
hM = L / M
xM = hM * np.arange(M)


def even_real(y):
    inner = (M - 1) * kernel_sum(y, L, np.arange(-M // 2 + 1, M // 2)).real
    return (inner + np.cos(np.pi * M * y / L)) / M


E_r = even_real(x[None, :] - xM[:, None])
S_r = (E_r * w) @ E_r.T
nM = np.arange(M)[:, None] - np.arange(M)
assert close(even_real(xM[:, None] - xM), np.eye(M), 1e-12)
S_even = hM * (np.eye(M) - (-1.0)**np.abs(nM) / (2 * M))
assert close(S_r, S_even, 1e-10)
one_sided = np.arange(-M // 2, M // 2)
E_c = kernel_sum(x[None, :] - xM[:, None], L, one_sided)
assert close((E_c.conj() * w) @ E_c.T, hM * np.eye(M), 1e-10)
assert close(kernel_sum(xM[:, None] - xM, L, one_sided), np.eye(M), 1e-12)
imag_mid = kernel_sum(hM / 2, L, one_sided).imag
assert abs(imag_mid) > 0.1

# ---------- three dimensions, skew cell ----------
cell = np.array([[4.0, 0.0, 0.0], [1.0, 4.0, 0.0], [0.5, 1.0, 5.5]])
N3 = np.array([5, 5, 7])
J3 = (N3 - 1) // 2
NT = int(np.prod(N3))
vol = abs(np.linalg.det(cell))
recip = 2 * np.pi * np.linalg.inv(cell).T
p3 = np.array(list(itertools.product(*[range(-j, j + 1) for j in J3])))
G = p3 @ recip
sk = np.array(list(itertools.product(*[range(m) for m in N3]))) / N3
rk = sk @ cell
# shifted uniform quadrature, fine enough to be exact for these products
Q3 = 2 * N3 + 1
sq = np.array(list(itertools.product(*[range(m) for m in Q3])))
sq = (sq + 0.37) / Q3
wq = vol / len(sq)
waves_q = np.exp(1j * (sq @ cell) @ G.T)
waves_k = np.exp(1j * rk @ G.T)
D3_sum = waves_q @ waves_k.conj().T / NT
D3 = np.ones((len(sq), NT))
for i in range(3):
    D3 *= kernel_ratio(sq[:, None, i] - sk[None, :, i], 1.0, N3[i])
assert close(D3_sum, D3, 1e-10)
assert close(waves_k @ waves_k.conj().T / NT, np.eye(NT), 1e-10)
S3 = wq * D3.T @ D3
assert close(S3, vol / NT * np.eye(NT), 1e-10)
U3 = wq * waves_q.conj().T @ D3 * np.sqrt(NT) / vol
assert close(U3, waves_k.conj().T / np.sqrt(NT), 1e-10)
assert close(U3.conj().T @ U3, np.eye(NT), 1e-9)
assert close(U3 @ U3.conj().T, np.eye(NT), 1e-9)

# largest sphere inside the box, checked on a wider set of waves
radius = np.min(2 * np.pi * J3 / np.linalg.norm(cell, axis=1))
wide = np.array(list(itertools.product(range(-8, 9), repeat=3)))
in_wide = np.linalg.norm(wide @ recip, axis=1) <= radius
assert np.all(np.abs(wide[in_wide]) <= J3)
# the sphere touches a face of the box: its touching point has p_i = J_i
i_face = int(np.argmin(J3 / np.linalg.norm(cell, axis=1)))
touch = radius * cell[i_face] / np.linalg.norm(cell[i_face])
p_touch = cell @ touch / (2 * np.pi)
assert abs(p_touch[i_face] - J3[i_face]) < 1e-10
assert np.all(np.abs(p_touch) <= J3 + 1e-10)

# functions built from the sphere only: dependent and not cardinal
inside = np.linalg.norm(G, axis=1) <= radius
n_sphere = int(inside.sum())
F = waves_q[:, inside] @ waves_k[:, inside].conj().T / NT
rank = np.linalg.matrix_rank(wq * F.conj().T @ F, tol=1e-9)
F_grid = (waves_k[:, inside] @ waves_k[:, inside].conj().T / NT).real
F_off = np.max(np.abs(F_grid - np.diag(np.diag(F_grid))))
assert rank == n_sphere == in_wide.sum() and rank < NT
assert F_off > 0.01 and F_grid[0, 0] < 0.99

# ---------- printed numbers ----------
print(f"hbar^2/2m = {HB2M:.6f} eV angstrom^2")
print(f"1D cell length L = {L:.3f} angstrom, points N = {N}, J = {J}")
print(f"grid spacing h = {h:.6f} angstrom = {h / BOHR:.6f} bohr")
print(f"largest wave number in box = {2 * np.pi * J / L:.6f} 1/angstrom")
print(f"largest kinetic energy in box = {unit * J**2:.6f} eV")
for m in range(4):
    y = (m + 0.5) * h
    d = kernel_sum(y, L, p).real
    print(f"x = {m + 0.5:.1f} h: D = {d:+.6f}, sinc = {np.sinc(y / h):+.6f}")
print(f"overlap <D_0|D_0> = {overlap[0, 0]:.6f} angstrom")
off = np.max(np.abs(overlap - np.diag(np.diag(overlap))))
print(f"largest off-diagonal overlap = {off:.1e} angstrom")
u = U[J + 1, 2]
print(f"U for p=1, k=2: {u.real:+.6f} {u.imag:+.6f} i, modulus {abs(u):.6f}")
dev = np.max(np.abs(U.conj().T @ U - np.eye(N)))
print(f"largest deviation of U^dagger U from 1 = {dev:.1e}")
print(f"kinetic unit (hbar^2/2m)(2 pi/L)^2 = {unit:.6f} eV")
for m in range(3):
    print(f"kinetic element T_0{m} = {T[0, m]:+.6f} eV")
print(f"potential amplitude V0 = {V0:.3f} eV")
for m in (0, 1, 2, N - 1):
    print(f"level {m}: psinc {E_psinc[m]:.6f}, plane wave {E_pw[m]:.6f}, "
          f"grid potential {E_grid[m]:.6f} eV")
print(f"level 0 from psincs = {E_psinc[0] / HARTREE:.6f} hartree")
print(f"grid-potential shift of level 0 = {E_grid[0] - E_pw[0]:.3e} eV")
print(f"largest grid-potential shift = {np.max(abs(E_grid - E_pw)):.6f} eV")
print(f"even case: N = {M}, h = {hM:.6f} angstrom")
print(f"even, real: overlap/h same point = {S_r[0, 0] / hM:.6f}")
print(f"even, real: overlap/h neighbours = {S_r[0, 1] / hM:+.6f}")
print(f"even, one-sided: imaginary part at h/2 = {imag_mid:+.6f}")
for i in range(3):
    print(f"3D lattice vector a{i + 1} = {cell[i]} angstrom, N = {N3[i]}")
print(f"3D volume V = {vol:.6f} angstrom^3, total points = {NT}")
print(f"3D overlap <D_0|D_0> = {S3[0, 0]:.6f} angstrom^3")
print(f"largest sphere in box: radius = {radius:.6f} 1/angstrom")
print(f"kinetic energy at sphere radius = {HB2M * radius**2:.6f} eV")
G_max = np.max(np.linalg.norm(G, axis=1))
print(f"largest kinetic energy in 3D box = {HB2M * G_max**2:.6f} eV")
print(f"plane waves: box {len(G)}, sphere {n_sphere}")
print(f"rank of sphere-function overlap = {rank}")
print(f"sphere function at own grid point = {F_grid[0, 0]:.6f}")
print(f"sphere function, largest value at other points = {F_off:.6f}")
print("all tests passed")
```

Printed output:

```
hbar^2/2m = 3.809982 eV angstrom^2
1D cell length L = 6.000 angstrom, points N = 9, J = 4
grid spacing h = 0.666667 angstrom = 1.259817 bohr
largest wave number in box = 4.188790 1/angstrom
largest kinetic energy in box = 66.849807 eV
x = 0.5 h: D = +0.639863, sinc = +0.636620
x = 1.5 h: D = -0.222222, sinc = -0.212207
x = 2.5 h: D = +0.145045, sinc = +0.127324
x = 3.5 h: D = -0.118242, sinc = -0.090946
overlap <D_0|D_0> = 0.666667 angstrom
largest off-diagonal overlap = 6.3e-16 angstrom
U for p=1, k=2: +0.057883 -0.328269 i, modulus 0.333333
largest deviation of U^dagger U from 1 = 2.0e-15
kinetic unit (hbar^2/2m)(2 pi/L)^2 = 4.178113 eV
kinetic element T_00 = +27.854086 eV
kinetic element T_01 = -16.781571 eV
kinetic element T_02 = +3.873193 eV
potential amplitude V0 = 10.000 eV
level 0: psinc -5.715071, plane wave -5.715071, grid potential -5.715078 eV
level 1: psinc 2.346477, plane wave 2.346477, grid potential 2.346545 eV
level 2: psinc 7.659473, plane wave 7.659473, grid potential 7.659287 eV
level 8: psinc 67.694480, plane wave 67.694480, grid potential 72.574014 eV
level 0 from psincs = -0.210025 hartree
grid-potential shift of level 0 = -7.001e-06 eV
largest grid-potential shift = 4.879534 eV
even case: N = 8, h = 0.750000 angstrom
even, real: overlap/h same point = 0.937500
even, real: overlap/h neighbours = +0.062500
even, one-sided: imaginary part at h/2 = -0.125000
3D lattice vector a1 = [4. 0. 0.] angstrom, N = 5
3D lattice vector a2 = [1. 4. 0.] angstrom, N = 5
3D lattice vector a3 = [0.5 1.  5.5] angstrom, N = 7
3D volume V = 88.000000 angstrom^3, total points = 175
3D overlap <D_0|D_0> = 0.502857 angstrom^3
largest sphere in box: radius = 3.047793 1/angstrom
kinetic energy at sphere radius = 35.391074 eV
largest kinetic energy in 3D box = 152.995330 eV
plane waves: box 175, sphere 39
rank of sphere-function overlap = 39
sphere function at own grid point = 0.222857
sphere function, largest value at other points = 0.128094
all tests passed
```
